\section*{Sky View Factor of a Tilted Surface and Its Radiative Cooling, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the geometry of the view factor}

\subsection{The decision that depends on it}

To size a night-cooling panel on a roof pitched at $30^\circ$, one must decide by what factor the pitch reduces the panel's exchange with the sky. Three candidates suggest themselves. The panel loses one sixth of its sky in solid angle, which suggests $0.833$. Its area projected on the horizontal shrinks by $\cos 30^\circ=0.866$. The third candidate is
\begin{equation}
F(b)=\frac{1+\cos b}{2},
\label{eq:claim}
\end{equation}
which gives $0.933$ for a tilt $b=30^\circ$. If the ground is as warm as the panel, a panel that would lose $98.9\ \mathrm{W/m^2}$ when horizontal is then credited with $82.4$, $85.7$ or $92.3\ \mathrm{W/m^2}$. The choice changes the required panel area by more than a tenth.

For a sky of uniform radiance the third answer is correct. The first half of these notes proves it and states what it assumes about the geometry. The second half puts it into a heat balance and examines what happens when the sky is not uniform.

\subsection{Setting and assumptions}

A flat surface stands above level ground that extends without bound. Nothing rises above the horizon. The angle $b$ between the surface normal and the vertical runs from $0$ (facing up) through $90^\circ$ (a wall) to $180^\circ$ (facing down). Angles in formulas are in radians unless a degree sign is shown.

The vertical unit vector is $\mathbf z$. The horizontal axis $x$ points to the side towards which the surface leans, and the axis $y$ lies along the line in which the surface plane meets a horizontal plane. We call $y$ the tilt axis. The unit normal on the active side is
\begin{equation}
\mathbf n=(\sin b,\,0,\,\cos b).
\end{equation}
A unit vector $\mathbf s$ points from the surface towards whatever is seen in that direction. The direction lies in front of the surface if $\mathbf s\cdot\mathbf n>0$. It leads to the sky if $\mathbf s\cdot\mathbf z>0$ and to the ground if $\mathbf s\cdot\mathbf z<0$.

The surface emits diffusely, which means that its radiance $L$ is the same in all directions. Radiance is power per unit solid angle and per unit area perpendicular to the ray.

\subsection{From radiance to a view factor}

Seen from the direction $\mathbf s$, a unit area of the surface has the projected area $\mathbf s\cdot\mathbf n$. The power it sends into the solid angle $d\Omega$ is therefore $L\,(\mathbf s\cdot\mathbf n)\,d\Omega$. To find the total emission, let $\vartheta$ be the angle from the normal, so that $\mathbf s\cdot\mathbf n=\cos\vartheta$ and $d\Omega=\sin\vartheta\,d\vartheta\,d\psi$:
\begin{align}
\int_{\mathbf s\cdot\mathbf n>0}L\,(\mathbf s\cdot\mathbf n)\,d\Omega
&=L\int_0^{2\pi}d\psi\int_0^{\pi/2}\cos\vartheta\sin\vartheta\,d\vartheta\nonumber\\
&=L\cdot 2\pi\cdot\left[\tfrac12\sin^2\vartheta\right]_0^{\pi/2}
=\pi L .
\label{eq:piL}
\end{align}
The view factor to the sky is the part of this emission that goes above the horizon, divided by the whole. The radiance cancels:
\begin{equation}
F(b)=\frac1\pi\int_{\substack{\mathbf s\cdot\mathbf n>0\\ \mathbf s\cdot\mathbf z>0}}
(\mathbf s\cdot\mathbf n)\,d\Omega .
\label{eq:def}
\end{equation}

The same integral describes reception. Radiation of radiance $L_{\rm s}$ arriving from the direction $\mathbf s$ is spread over the surface with the same projection factor, so it delivers $L_{\rm s}(\mathbf s\cdot\mathbf n)\,d\Omega$ per unit area. If $L_{\rm s}$ is the same over the whole sky, it comes out of the integral and the received flux is $\pi L_{\rm s}F(b)$. As a fraction of diffuse emission, $F$ is pure geometry and needs no assumption about the sky. As a factor for received flux, it needs a sky of uniform radiance, called an isotropic sky.

\subsection{Coordinates about the tilt axis}

The region of integration in \eqref{eq:def} is bounded by two planes, the surface plane and the horizontal plane. Both contain the tilt axis. With the polar axis of the spherical coordinates along $y$, both boundaries become constant values of the azimuth.

Besides $\mathbf n$ and the unit vector $\mathbf y$, we need a third unit vector perpendicular to both. We take the one that points up the slope of the surface,
\begin{equation}
\mathbf m=(-\cos b,\,0,\,\sin b).
\end{equation}
It is perpendicular to the normal because $\mathbf n\cdot\mathbf m=-\sin b\cos b+\cos b\sin b=0$, and its length is one. Let $\alpha$ be the angle between $\mathbf s$ and $\mathbf y$, and let $\varphi$ be the angle about $\mathbf y$, counted from $\mathbf n$ towards $\mathbf m$. Then
\begin{equation}
\mathbf s=\cos\alpha\,\mathbf y+\sin\alpha\,(\cos\varphi\,\mathbf n+\sin\varphi\,\mathbf m),
\qquad d\Omega=\sin\alpha\,d\alpha\,d\varphi ,
\label{eq:coords}
\end{equation}
with $0<\alpha<\pi$. The projection factor follows at once:
\begin{equation}
\mathbf s\cdot\mathbf n=\sin\alpha\cos\varphi .
\label{eq:sn}
\end{equation}

For the horizon condition we need $\mathbf z$ in the same basis. Its components are $\mathbf z\cdot\mathbf n=\cos b$, $\mathbf z\cdot\mathbf m=\sin b$ and $\mathbf z\cdot\mathbf y=0$, so that $\mathbf z=\cos b\,\mathbf n+\sin b\,\mathbf m$. Hence
\begin{align}
\mathbf s\cdot\mathbf z
&=\sin\alpha\,(\cos\varphi\cos b+\sin\varphi\sin b)\nonumber\\
&=\sin\alpha\cos(\varphi-b).
\label{eq:sz}
\end{align}

\subsection{The limits of integration}

Since $\sin\alpha>0$, the signs of \eqref{eq:sn} and \eqref{eq:sz} are set by $\varphi$ alone. The direction is in front of the surface if $\cos\varphi>0$, that is, if
\begin{equation}
-\frac\pi2<\varphi<\frac\pi2 .
\end{equation}
Within this range, and for $0\le b\le\pi$, the difference $\varphi-b$ lies between $-3\pi/2$ and $\pi/2$. Its cosine is negative between $-3\pi/2$ and $-\pi/2$, and positive between $-\pi/2$ and $\pi/2$. The direction therefore leads to the sky if $\varphi-b>-\pi/2$. The two conditions together leave
\begin{equation}
b-\frac\pi2<\varphi<\frac\pi2,\qquad 0<\alpha<\pi .
\label{eq:lune}
\end{equation}
This region is a lune, the shape of the skin on a segment of an orange. Its edges meet at the two ends of the tilt axis, and its opening angle is $\pi-b$.

\subsection{The integral}

With \eqref{eq:coords}, \eqref{eq:sn} and \eqref{eq:lune}, the definition \eqref{eq:def} separates into two single integrals. One factor $\sin\alpha$ comes from the projection and the other from the solid angle:
\begin{equation}
F(b)=\frac1\pi\int_0^\pi\sin^2\alpha\,d\alpha
\int_{b-\pi/2}^{\pi/2}\cos\varphi\,d\varphi .
\end{equation}
For the first integral we use $\sin^2\alpha=(1-\cos2\alpha)/2$:
\begin{equation}
\int_0^\pi\sin^2\alpha\,d\alpha
=\left[\frac\alpha2-\frac{\sin2\alpha}{4}\right]_0^\pi=\frac\pi2 .
\end{equation}
The second is
\begin{equation}
\int_{b-\pi/2}^{\pi/2}\cos\varphi\,d\varphi
=1-\sin\!\left(b-\frac\pi2\right)=1+\cos b ,
\end{equation}
because $\sin(b-\pi/2)=-\cos b$. The product is
\begin{equation}
F(b)=\frac1\pi\cdot\frac\pi2\,(1+\cos b)=\frac{1+\cos b}{2},
\end{equation}
which is \eqref{eq:claim}. The rest of the emission goes to the ground. Its azimuth runs from $-\pi/2$ to $b-\pi/2$, which gives
\begin{equation}
F_{\rm g}(b)=\frac12\left[\sin\!\left(b-\frac\pi2\right)+1\right]
=\frac{1-\cos b}{2}=1-F(b).
\label{eq:Fg}
\end{equation}

As a numerical test, \eqref{eq:def} was integrated in zenith angle and compass azimuth, where the limits \eqref{eq:lune} play no part. For eight tilts from $0$ to $180^\circ$ the largest absolute deviation from \eqref{eq:claim} was $1.3\times10^{-6}$, on a grid of 800 by 800 cells.

\subsection{Why the solid angle gives a different answer}

The solid angle of the visible sky is the integral of $d\Omega$ over the same lune, without the projection factor:
\begin{equation}
\Omega_{\rm sky}=\int_0^\pi\sin\alpha\,d\alpha\int_{b-\pi/2}^{\pi/2}d\varphi=2(\pi-b).
\end{equation}
Divided by the $2\pi$ in front of the surface, this is the fraction $1-b/\pi$. For small $b$ it falls linearly, whereas
\begin{equation}
1-F(b)=\frac{1-\cos b}{2}=\frac{b^2}{4}-\frac{b^4}{48}+\dots
\label{eq:small}
\end{equation}
starts quadratically. The directions lost first when a surface is tilted lie close to its own plane. There the projection factor is nearly zero, so they carried little of the exchange. One factor $b$ in \eqref{eq:small} comes from the width of the lost lune and the other from the small projection factor inside it.

The two fractions agree at $b=0$, $\pi/2$ and $\pi$. Between $0$ and $\pi/2$ the cosine is concave and lies above its chord $1-2b/\pi$, so $F$ exceeds the solid-angle fraction. Between $\pi/2$ and $\pi$ the cosine is convex and the order is reversed.

\subsection{A second proof, by symmetry}

The result also follows without special coordinates. Consider the back of the surface. Its normal is $-\mathbf n$, and since $-\mathbf n\cdot\mathbf z=-\cos b=\cos(\pi-b)$, its tilt is $\pi-b$. Its view factor is
\begin{equation}
F(\pi-b)=\frac1\pi\int_{\substack{\mathbf s\cdot\mathbf n<0\\ \mathbf s\cdot\mathbf z>0}}
(-\mathbf s\cdot\mathbf n)\,d\Omega .
\label{eq:back}
\end{equation}
Now replace $\mathbf s$ by $-\mathbf s$. The integrand becomes $\mathbf s\cdot\mathbf n$, and the region becomes $\mathbf s\cdot\mathbf n>0$, $\mathbf s\cdot\mathbf z<0$. This is the ground seen by the front, so
\begin{equation}
F(b)+F(\pi-b)=1 .
\label{eq:sum}
\end{equation}

Next subtract \eqref{eq:back} from \eqref{eq:def}. The two minus signs combine, and the two regions join to form the entire upper hemisphere:
\begin{equation}
F(b)-F(\pi-b)=\frac1\pi\,\mathbf n\cdot\int_{\mathbf s\cdot\mathbf z>0}\mathbf s\,d\Omega .
\end{equation}
The horizontal components of the vector integral vanish because opposite compass directions cancel. The vertical component is the integral already done in \eqref{eq:piL}, with the angle now counted from $\mathbf z$, and equals $\pi$. Therefore
\begin{equation}
F(b)-F(\pi-b)=\mathbf n\cdot\mathbf z=\cos b .
\label{eq:diff}
\end{equation}
Half the sum of \eqref{eq:sum} and \eqref{eq:diff} is again $(1+\cos b)/2$. This proof explains the form of the result. The cosine is the net flux through the surface plane from a uniform hemisphere, and the constant $1/2$ comes from the exchange of sky and ground under reversal of all directions.

\subsection{Limiting cases and geometric conditions}

A surface facing up has $F=1$, a wall has $F=1/2$, and a surface facing down has $F=0$. The derivative $dF/db=-\tfrac12\sin b$ is zero for a horizontal surface and largest in size for a wall. A small error in tilt therefore changes $F$ little for a nearly flat roof and, in absolute terms, most for a nearly vertical surface.

No length enters \eqref{eq:claim}. The height above the ground is irrelevant, and every point of a larger flat panel has the same $F$. This depends on ground that reaches the horizon. The point can be made visible by writing the ground factor as an integral over the ground. A patch $dA$ at distance $r$, seen at an angle $\theta_2$ from its vertical normal, fills the solid angle $\cos\theta_2\,dA/r^2$. With $\cos\theta_1=\mathbf s\cdot\mathbf n$,
\begin{equation}
F_{\rm g}=\int_{\cos\theta_1>0}\frac{\cos\theta_1\cos\theta_2}{\pi r^2}\,dA .
\end{equation}
If the height and all ground distances are doubled, $dA$ and $r^2$ both grow fourfold and the angles stay the same. The integral does not change.

Much of it can come from far away. For a panel at $30^\circ$ and a height of $2$ m, the ground within $20$ m of the point below the panel supplies a share of $0.59$ of $F_{\rm g}$, and the remaining $0.41$ comes from farther out. The projection factor favours this distant ground. Straight ahead and at an angle $\delta$ below the horizon it is $\sin b\cos\delta-\cos b\sin\delta=\sin(b-\delta)$. It is largest at the horizon and vanishes at $\delta=b$, so the panel sees no ground nearer than $2\ \mathrm m/\tan30^\circ=3.5$ m. The temperature that belongs to $F_{\rm g}$ is thus not that of the soil at the foot of the panel.

If the ground is instead a sloping plane without bound, that plane is the boundary of the sky. Both proofs then hold with $\mathbf z$ replaced by the normal of the slope, and $b$ is the angle between panel and slope. A real hillside ends at its foot. A panel that looks out over the foot sees the land beyond it where an endless slope would leave sky, and its view factor is smaller. Buildings, trees and mountains remove part of the lune and need a separate integral.

\section{Second half: the heat balance under a real sky}

\subsection{Symbols and results carried over}

A flat surface has its normal $\mathbf n$ tilted by $b$ from the vertical $\mathbf z$. The unit vector $\mathbf s$ points towards the source of the radiation, and $\mathbf s\cdot\mathbf n$ is the projection factor. Above unbounded level ground with a free horizon, the fractions of the surface's diffuse emission that reach sky and ground are
\begin{equation}
F=\frac1\pi\int_{\rm sky}(\mathbf s\cdot\mathbf n)\,d\Omega=\frac{1+\cos b}{2},
\qquad 1-F=\frac{1-\cos b}{2}.
\label{eq:recall}
\end{equation}
Here ``sky'' means the directions above the horizon and in front of the surface. A uniform radiance $L$ over the sky delivers the flux $\pi LF$.

We have shown that a flat surface tilted by $b$ above unbounded level ground with a free horizon sends the fraction $(1+\cos b)/2$ of its diffuse emission to the sky, and that the same factor gives the flux received from a sky of uniform radiance. It remains to put this factor into the heat balance of a panel and to examine what changes when the sky is not uniform.

Numerical values quoted here were computed with a short program.
